# Apparent switching thresholds of a memristive cell with series resistance

## Problem

A bipolar resistive memory cell has two states, with resistances $R_L=1\ \text{k}\Omega$ and $R_H=100\ \text{k}\Omega$. Let $v$ be the voltage across the cell itself. In the high-resistance state the cell switches to the low one (set) when $v$ reaches $+V_{th}$. In the low-resistance state it switches back (reset) when $v$ reaches $-V_{th}$. The intrinsic threshold is $V_{th}=1\ \text{V}$ for both events. A fixed resistance $R_s=1\ \text{k}\Omega$ lies in series with the cell, and a source voltage $U$ is swept slowly across the pair.

(a) Show that switching begins at source voltages of magnitude $1.01\ \text{V}$ for set and $2\ \text{V}$ for reset.

(b) Find the cell voltage just after each event, and decide whether the new state persists.

(c) Suppose that the resistance changes continuously between $R_L$ and $R_H$ whenever the cell voltage is beyond threshold. At what source voltage is the set complete? How does the reset differ?

(d) The numbers resemble those of a filamentary hafnium-oxide cell. Estimate how far conduction that is not ohmic, heating, switching kinetics and capacitance move the two apparent thresholds.

## Solution

### Assumptions

In parts (a) and (b) each state is ohmic, switching is abrupt, and the intrinsic thresholds are fixed voltages across the cell. The sweep is slow enough for capacitive currents to be neglected. Current $I$ and voltages are positive in the set direction, so $U$, $v$ and $I$ are all negative during reset. The apparent threshold is the magnitude of $U$ at which switching begins.

With voltages in volts and resistances in kilohms, currents come out in milliamperes.

### (a) The apparent thresholds

The same current flows through the resistor and the cell. Kirchhoff's voltage law gives

$$U=v+R_sI .$$

While the cell is in a state of resistance $R$, Ohm's law gives $I=v/R$. Substituting this,

$$U=v+\frac{R_s}{R}v=v\left(1+\frac{R_s}{R}\right),
\qquad
v=\frac{R}{R+R_s}\,U .$$

The cell receives only a fraction of the source voltage, and the fraction depends on its state. Switching begins when $|v|=V_{th}$. At that moment the cell is still in its old state, so the resistance to be used is the one before switching:

$$U_{app}=V_{th}\left(1+\frac{R_s}{R_{before}}\right).$$

Set starts from the high-resistance state:

$$U_{set}=1\ \text{V}\times\left(1+\frac{1}{100}\right)=1.01\ \text{V}.$$

Reset starts from the low-resistance state:

$$|U_{reset}|=1\ \text{V}\times\left(1+\frac{1}{1}\right)=2\ \text{V}.$$

With the sign convention above, reset occurs at $U=-2\ \text{V}$. This is the required result.

The currents show where the asymmetry comes from. Just before set, the current is $1\ \text{V}/100\ \text{k}\Omega=0.01\ \text{mA}$, and the resistor takes $0.01\ \text{V}$. Just before reset, its magnitude is $1\ \text{V}/1\ \text{k}\Omega=1\ \text{mA}$, and the resistor takes $1\ \text{V}$. The cell itself is symmetric in its thresholds; the difference between the source readings is the difference between the two voltage drops in $R_s$.

The same relation recovers the intrinsic threshold from a measurement, because $V_{th}=|U|-R_s|I|$ at the onset. Here it gives $1.01-0.01=1\ \text{V}$ and $2-1=1\ \text{V}$.

**Limits and a second case.** When $R_s\to0$, both apparent thresholds tend to $V_{th}$. When $R_s$ is much larger than $R_H$, the 1 in the bracket can be dropped for both states, and

$$U_{app}\approx\frac{V_{th}}{R_{before}}R_s .$$

The source then acts nearly as a current source, and the ratio of reset to set threshold tends to $R_H/R_L$. For any $R_s$, at fixed cell parameters,

$$\frac{dU_{app}}{dR_s}=\frac{V_{th}}{R_{before}},$$

which is the current at threshold. Each added kilohm raises the reset threshold by $1\ \text{V}$ but the set threshold by only $0.01\ \text{V}$.

The apparent reset threshold need not be the larger one if the intrinsic thresholds differ. Take $R_L=5$, $R_H=20$ and $R_s=2\ \text{k}\Omega$, with intrinsic thresholds of $1.2\ \text{V}$ for set and $0.9\ \text{V}$ for reset. Then

$$U_{set}=1.2\times1.1=1.32\ \text{V},\qquad
|U_{reset}|=0.9\times1.4=1.26\ \text{V}.$$

A numerical sweep of the source in steps of $0.5\ \text{mV}$, with the circuit equations solved at every step, switches at these values and, for the original cell, at $1.0100$ and $2.0000\ \text{V}$.

### (b) After the switching event

Consider an abrupt transition with $U$ unchanged during the event. The voltage divider must now be evaluated with the new resistance.

After set, $R=R_L$ and

$$v=\frac{1}{1+1}\times1.01\ \text{V}=0.505\ \text{V}.$$

The cell voltage has fallen from $1\ \text{V}$ to about half that value, while the current has risen from $0.01$ to $0.505\ \text{mA}$. A reset would require $v=-1\ \text{V}$. The voltage is positive, so the low-resistance state persists.

After reset, $R=R_H$ and

$$v=-\frac{100}{100+1}\times2\ \text{V}=-1.98\ \text{V}.$$

The magnitude of the cell voltage has nearly doubled, while that of the current has fallen from $1$ to $0.0198\ \text{mA}$. A set would require $v=+1\ \text{V}$. The voltage is negative, so the high-resistance state persists.

The opposite polarities of the two events matter here. If a set could also occur at $-1\ \text{V}$, the $-1.98\ \text{V}$ across the cell after reset would exceed that threshold, and the high-resistance state could not persist at this source voltage.

### (c) A resistance that changes continuously

Now let $R$ fall continuously while $v>V_{th}$, rise continuously while $v<-V_{th}$, and stay constant otherwise. The onset of switching is unchanged, because the argument of part (a) uses only the initial state. What follows the onset depends on how the cell voltage responds to $R$. For a source of fixed magnitude $|U|$,

$$\frac{d|v|}{dR}
=|U|\,\frac{(R+R_s)-R}{(R+R_s)^2}
=\frac{|U|R_s}{(R+R_s)^2}>0 .$$

**Set is self-limiting.** Once $v$ exceeds threshold, $R$ falls. By the derivative above, $v$ falls too, and the change stops when $v$ is back at $V_{th}$. A further increase of $U$ allows a further decrease of $R$. If the cell responds quickly compared with the sweep, its voltage therefore stays close to $V_{th}$. Setting $v=V_{th}$ in the divider,

$$UR=V_{th}(R+R_s)
\quad\Longrightarrow\quad
R\,(U-V_{th})=R_sV_{th}
\quad\Longrightarrow\quad
R=\frac{R_sV_{th}}{U-V_{th}} .$$

At $U=1.01\ \text{V}$ this gives $R=1/0.01=100\ \text{k}\Omega$, the starting value. At $1.5\ \text{V}$ it gives $2\ \text{k}\Omega$. The value $R_L=1\ \text{k}\Omega$ is reached at

$$U_{full}=V_{th}\left(1+\frac{R_s}{R_L}\right)=2\ \text{V}.$$

For such a cell, $1.01\ \text{V}$ is the onset of set and $2\ \text{V}$ is its completion. The statement that the cell sets at $1.01\ \text{V}$ describes the whole transition only if switching is abrupt.

If the positive sweep stops at some $U_{max}$ between these values, the cell keeps the resistance $R=R_sV_{th}/(U_{max}-V_{th})$. Its later reset begins at

$$|U_{reset}|
=V_{th}\left(1+\frac{R_s}{R}\right)
=V_{th}\left(1+\frac{U_{max}-V_{th}}{V_{th}}\right)
=U_{max}.$$

Thus, with equal intrinsic thresholds and a fast response, a partial set at $+1.5\ \text{V}$ is followed by a reset that begins at $-1.5\ \text{V}$.

**Reset runs away.** Once $|v|$ exceeds threshold, $R$ rises. This raises $|v|$ further, which makes $R$ rise faster. The change continues to $R_H$ without any further increase of $|U|$.

A simple rate law shows how sharp the two transitions are when the response is fast but finite:

$$\frac{d\ln R}{d|U|}=\mp g\,(|v|-V_{th})\quad\text{for }|v|>V_{th},$$

with the minus sign for set and the plus sign for reset. The constant $g$ is the ratio of the cell's rate coefficient to the sweep rate. For $g=10^5\ \text{V}^{-2}$, numerical integration gives $2\ \text{k}\Omega$ at $1.5000\ \text{V}$ and $1\ \text{k}\Omega$ at $2.0000\ \text{V}$ during set, in agreement with the formula for $R$.

For reset, write $\delta=|U|-2\ \text{V}$ and $y=\ln(R/R_L)$, with $\delta$ in volts. At the onset,

$$\frac{\partial|v|}{\partial|U|}=\frac{R_L}{R_L+R_s}=\frac12,
\qquad
\frac{\partial|v|}{\partial\ln R}
=\frac{|U|R_LR_s}{(R_L+R_s)^2}=\frac12\ \text{V}.$$

To first order the excess voltage is therefore $(\delta+y)/2$, and

$$\frac{dy}{d\delta}=\frac g2(\delta+y),\qquad y(0)=0
\quad\Longrightarrow\quad
y=\frac2g\left(e^{g\delta/2}-1\right)-\delta .$$

Differentiating the solution gives $e^{g\delta/2}-1$, which is also the right-hand side. The growth is exponential, with a scale $2/g=2\times10^{-5}\ \text{V}$. A rise of $R$ by 1% needs $\delta\approx1.2\times10^{-4}\ \text{V}$ by this formula. The full numerical solution gives the same figure, and reaches $100\ \text{k}\Omega$ at $2.00026\ \text{V}$. For this value of $g$, the set is thus spread over about $1\ \text{V}$ of source voltage and the reset over about $0.3\ \text{mV}$.

This contrast depends on thresholds that do not change with $R$. Suppose instead that the reset threshold rises linearly with $\ln R$, from $1\ \text{V}$ at $R_L$ to $3\ \text{V}$ at $R_H$. The reset still begins at $2\ \text{V}$, with a jump to about $3.9\ \text{k}\Omega$, but the rest of the change is gradual, and reaching $R_H$ now takes $3\times1.01=3.03\ \text{V}$. In real hafnium-oxide cells the reset is often gradual and the set abrupt, so the sharpness found here should not be carried over to them without a model of how the filament changes.

### (d) Comparison with a hafnium-oxide cell

Switching voltages near $1\ \text{V}$ and a resistance ratio of 10 to 100 are roughly typical of filamentary hafnium-oxide cells. The low resistance chosen here is at the small end, and the reset current of $1\ \text{mA}$ is high: many such cells work at roughly $0.1\ \text{mA}$ or less. The series resistance stands for wiring and an access device. An access transistor behaves as a fixed resistor only well below current saturation. The parameters introduced below are rough assumptions. Each effect is taken alone, with the other quantities held fixed.

**Non-ohmic high state.** For any current-voltage curve, Kirchhoff's law gives $U_{app}=V_{th}+R_sI(V_{th})$. Let

$$I(v)=\frac{V_0}{R_H}\sinh\frac{v}{V_0},\qquad V_0=0.4\ \text{V},$$

so that $100\ \text{k}\Omega$ is the resistance at low voltage. At $1\ \text{V}$ the current is $0.004\times\sinh2.5=0.0242\ \text{mA}$, equivalent to $41.3\ \text{k}\Omega$. The apparent set threshold becomes $1.024\ \text{V}$. The correction due to $R_s$ has more than doubled, but the threshold has moved by only $0.014\ \text{V}$.

**Heating of the low state.** A metallic filament gains resistance as it warms. Let $\Theta=300\ \text{K/mW}$ be its thermal resistance and $\alpha=10^{-3}\ \text{K}^{-1}$ its temperature coefficient, and let $1\ \text{k}\Omega$ be the cold value. In the steady state at threshold the temperature rise is $\Theta V_{th}^2/R$, so

$$R=R_L\left(1+\frac{\alpha\Theta V_{th}^2}{R}\right)
\quad\Longrightarrow\quad
R^2-R_LR-R_L\,\alpha\Theta V_{th}^2=0 .$$

Here $\alpha\Theta V_{th}^2=0.3\ \text{k}\Omega$. The positive root is

$$R=\frac{1+\sqrt{1+4\times0.3}}{2}\ \text{k}\Omega=1.24\ \text{k}\Omega,$$

with a temperature rise of about $240\ \text{K}$. The apparent reset threshold falls to $1+1/1.24=1.8\ \text{V}$. If $1\ \text{k}\Omega$ is instead the resistance measured at the reset threshold, heating is already included and this correction must not be applied.

**Switching kinetics.** A threshold that depends on sweep rate can be described by a switching rate proportional to $e^{|v|/v_0}$, with switching when the time integral of this rate reaches a fixed value. Take $v_0=0.04\ \text{V}$. Let the source ramp have rate $r$, and let $f=R/(R+R_s)$ be the fraction of its voltage on the cell. With $u$ as the source voltage during the ramp,

$$\int_0^{U}e^{fu/v_0}\,\frac{du}{r}
=\frac{v_0}{fr}\left(e^{fU/v_0}-1\right)
\approx\frac{v_0}{fr}\,e^{fU/v_0}.$$

The dropped term is of relative size about $e^{-25}$. Define $V_{th}=1\ \text{V}$ as the threshold without $R_s$ at a ramp rate $r_0$, for which $f=1$. Equating the two integrals and taking logarithms,

$$\frac{e^{fU/v_0}}{fr}=\frac{e^{V_{th}/v_0}}{r_0}
\quad\Longrightarrow\quad
U_{app}=\frac1f\left[V_{th}+v_0\ln\frac{fr}{r_0}\right].$$

For reset, $f=1/2$. At the same source ramp rate the cell sees half the ramp rate, and the threshold is $2(1-0.04\ln2)=1.94\ \text{V}$. Each tenfold increase of ramp rate adds $2\times0.04\ln10=0.18\ \text{V}$. The set threshold remains $1.01\ \text{V}$ at the same ramp rate and gains $0.09\ \text{V}$ per decade. One decade of sweep rate therefore moves the set threshold by about nine times the $0.01\ \text{V}$ caused by the series resistance.

**Capacitance.** Let a capacitance $C=1\ \text{pF}$ lie across the cell. Current balance gives

$$\frac{U-v}{R_s}=\frac vR+C\frac{dv}{dt}.$$

Multiplying by $RR_s/(R+R_s)$ and defining $\tau=CRR_s/(R+R_s)$,

$$\tau\frac{dv}{dt}+v=fU .$$

For a ramp $U=rt$, after the initial transient has died away, $v=f(U-r\tau)$. Substitution confirms this, since $\tau fr+f(U-r\tau)=fU$. The apparent threshold is raised by $r\tau$. At $1\ \text{V/s}$ the shift is about $10^{-9}\ \text{V}$ or less. At $0.1\ \text{V/ns}$ it is $0.1\times0.99=0.099\ \text{V}$ for set and $0.1\times0.50=0.05\ \text{V}$ for reset, giving $1.11$ and $2.05\ \text{V}$. These figures hold the intrinsic threshold fixed. If the reference rate $r_0$ is $1\ \text{V/s}$, the kinetic law above would by itself raise the apparent thresholds at this ramp rate to about $1.75$ and $3.42\ \text{V}$, so kinetics would matter far more than capacitance.

The capacitor also changes the moment after an abrupt set. Its voltage cannot jump, so the cell current starts at $1\ \text{V}/1\ \text{k}\Omega=1\ \text{mA}$ before relaxing towards $0.505\ \text{mA}$. The series resistor does not limit this initial discharge.

**What remains of the two numbers.** For these parameters, heating lowers the value $2\ \text{V}$ by about 10%, and each tenfold change of sweep rate shifts it by about 9%, both relative to $2\ \text{V}$. Variation from cycle to cycle is also magnified: at fixed resistances, an intrinsic spread of $0.1\ \text{V}$ becomes $0.2\ \text{V}$ at the source for reset, but $0.101\ \text{V}$ for set. The third figure of $1.01\ \text{V}$ belongs to the ideal circuit, since a spread of this size would hide it in a single sweep. The large separation between the apparent thresholds survives these estimates when both polarities are swept at the same rate.

The voltage after reset raises a separate question. Across a film $5\ \text{nm}$ thick, $1.98\ \text{V}$ corresponds to an average field of $4.0\ \text{MV/cm}$. If it falls uniformly across a $2\ \text{nm}$ gap in the filament, the field is $9.9\ \text{MV/cm}$. These values assume an ohmic high state; with the sinh curve above, the cell voltage after reset is $1.81\ \text{V}$ and both fields are about 8% lower. Thin oxide films break down at fields of roughly several MV/cm, so an unwanted return to low resistance in the reset polarity cannot be excluded. The two-threshold model contains no such event, and its conclusion in part (b) that the high-resistance state persists holds only if breakdown does not occur.

The numerical output below lists the values for the ideal circuit and for each correction.

## Numbers as computed

```
Inputs: RL = 1 kOhm, RH = 100 kOhm, Rs = 1 kOhm, V_th = 1 V
Sweep step: 0.5 mV
Sweep RL=1 RH=100 Rs=1 kOhm, Vset=1 Vreset=1 V: 1.0100, 2.0000 V
Sweep RL=1 RH=100 Rs=0 kOhm, Vset=1 Vreset=1 V: 1.0000, 1.0000 V
Sweep RL=2 RH=50 Rs=3 kOhm, Vset=0.8 Vreset=0.6 V: 0.8485, 1.5000 V
Sweep RL=5 RH=20 Rs=2 kOhm, Vset=1.2 Vreset=0.9 V: 1.3200, 1.2600 V
Formula: apparent set = 1.01 V, reset magnitude = 2.00 V
set, before: device 1.0000 V, series drop 0.0100 V, current 0.0100 mA
set, after: device 0.5050 V, series drop 0.5050 V, current 0.5050 mA
reset, before: device 1.0000 V, series drop 1.0000 V, current 1.0000 mA
reset, after: device 1.9802 V, series drop 0.0198 V, current 0.0198 mA
Gradual set: R falls to 99 kOhm at source 1.0105 V
Gradual set: R falls to 2 kOhm at source 1.5000 V
Gradual set: R falls to 1 kOhm at source 2.0000 V
Gradual reset: R rises to 1.01 kOhm at 2.00012 V, to 100 kOhm at 2.00026 V
Sinh high state, scale 0.4 V: R at 1 V = 41.3 kOhm, set at 1.0242 V
Heating inputs: 300 K/mW, temperature coefficient 0.0010 per K
Hot low state: rise 242 K, R = 1.242 kOhm, reset at 1.805 V
Kinetic voltage scale: 0.04 V; V_th defined without Rs
Kinetic set: 1.0096 V at same source ramp, +0.0930 V per decade faster
Kinetic reset: 1.9445 V at same source ramp, +0.1842 V per decade faster
Capacitance: 1 pF; fast ramp: 0.1 V/ns
Fast-ramp set: 1.1090 V (time constant 0.990 ns); lag at 1 V/s 9.9e-10 V
Fast-ramp reset: 2.0500 V (time constant 0.500 ns); lag at 1 V/s 5.0e-10 V
Capacitor discharge at abrupt set: initial device current 1.00 mA
Intrinsic spread 0.1 V becomes 0.101 V (set), 0.200 V (reset)
After reset: 3.96 MV/cm over 5 nm film, 9.90 MV/cm over 2 nm gap
```
